# Composition-Independent Lower Spectral Edge of a Random Binary Tight-Binding Alloy: a program that tests the result

```python
"""
Result under test: in an infinite uncorrelated alloy H = T + site energies, with
fixed hopping T and site energy 0 (species A, fraction c) or DELTA > 0 (species B),
the exact lower edge is that of pure A for every c > 0; it jumps by DELTA at c = 0.
Example: one s orbital per atom on the diamond lattice, hopping -HOP, four
neighbours. Energies are measured from the pure-A edge, so 4*HOP is added to H.
A = Ge-like, B = Sn-like; the parameters are rough typical values.
Units: eV and nm. Lattice coordinates are integers in units of bond/sqrt(3).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal
from scipy.linalg.lapack import dpttrf
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix, diags

HOP, DELTA = 1.7, 2.0
BOND_A, BOND_B = 0.25, 0.28
FRACTIONS = (0.9, 0.5, 0.1)
STEPS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
rng = np.random.default_rng(12)


def build_lattice(n):
    """Periodic diamond lattice of n^3 cubic cells: coordinates and bond list."""
    axis = np.arange(n)
    cells = 4 * np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
    basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    fcc = (cells[:, None] + basis).reshape(-1, 3)
    coords = np.vstack([fcc, fcc + 1])
    lookup = np.full((4 * n,) * 3, -1)
    lookup[tuple(coords.T)] = np.arange(len(coords))
    first = np.repeat(np.arange(len(fcc)), 4)
    ends = ((fcc[:, None] + STEPS) % (4 * n)).reshape(-1, 3)
    second = lookup[tuple(ends.T)]
    assert second.min() >= 0
    radius = np.linalg.norm(coords - 4 * (n // 2), axis=1) / np.sqrt(3)
    return coords, first, second, radius


def hamiltonian(lattice, is_b, hop_aa=HOP, hop_ab=HOP, hop_bb=HOP):
    """Alloy Hamiltonian with the zero of energy at the pure-A edge for HOP."""
    _, first, second, _ = lattice
    hops = np.array([hop_aa, hop_ab, hop_bb])[is_b[first].astype(int) + is_b[second]]
    size = len(is_b)
    upper = coo_matrix((-hops, (first, second)), shape=(size, size)).tocsr()
    return (upper + upper.T + diags(DELTA * is_b + 4 * HOP)).tocsr()


def lowest(matrix):
    """Lowest eigenvalue by Lanczos recursion with an absolute convergence test.

    The lowest state has no sign change, so a positive start vector overlaps it.
    """
    vector = 1 + 0.5 * np.random.default_rng(3).random(matrix.shape[0])
    vector /= np.linalg.norm(vector)
    previous = np.zeros_like(vector)
    diagonal, off, beta, old = [], [], 0.0, np.inf
    for step in range(1, 3001):
        image = matrix @ vector - beta * previous
        alpha = vector @ image
        image -= alpha * vector
        diagonal.append(alpha)
        beta = np.linalg.norm(image)
        if step % 100 == 0 or beta < 1e-10:
            value = eigvalsh_tridiagonal(np.array(diagonal), np.array(off))[0]
            if beta < 1e-10 or abs(old - value) < 1e-9:
                return float(value)
            old = value
        off.append(beta)
        previous, vector = vector, image / beta
    raise RuntimeError("Lanczos recursion did not converge")


def random_species(size, fraction_a):
    is_b = np.zeros(size, dtype=bool)
    is_b[rng.permutation(size)[:round((1 - fraction_a) * size)]] = True
    return is_b


# Band curvature at the bottom, formula against finite differences
curvature = 2 / 3 * HOP * BOND_A**2
bond_vectors = STEPS * BOND_A / np.sqrt(3)
for direction in ([1, 0, 0], [1, 2, 3]):
    k_small = 0.02 * np.array(direction) / np.linalg.norm(direction)
    rise = 4 * HOP - HOP * abs(np.exp(1j * bond_vectors @ k_small).sum())
    assert abs(rise / 0.02**2 / curvature - 1) < 1e-3
mass_ratio = const.hbar**2 / (2 * curvature * const.e * 1e-18) / const.m_e
density = 3 * np.sqrt(3) / (8 * BOND_A**3)
cube = build_lattice(10)
n_atoms = len(cube[0])
assert abs(density * (10 * 4 * BOND_A / np.sqrt(3))**3 / n_atoms - 1) < 1e-12
sites_cm3 = density * 1e21
print(f"hopping {HOP} eV, site difference {DELTA} eV (rough)")
print(f"bond lengths A {BOND_A}, B {BOND_B} nm (rough)")
print(f"curvature D = {curvature:.4f} eV nm^2, mass = {mass_ratio:.2f} m_e")
print(f"site density = {sites_cm3:.3e} cm^-3")

# End points of the composition range
pure_a = hamiltonian(cube, np.zeros(n_atoms, dtype=bool))
pure_b = hamiltonian(cube, np.ones(n_atoms, dtype=bool))
assert np.max(abs(pure_a @ np.ones(n_atoms))) < 1e-12
edge_a, edge_b = lowest(pure_a), lowest(pure_b)
assert abs(edge_a) < 1e-6
assert abs(edge_b - DELTA) < 1e-6
print(f"pure-A edge = {abs(edge_a):.4f} eV, pure-B edge = {edge_b:.4f} eV")

# Hard-wall pure balls: eigenvalue, tent trial state, rigorous bound, large-R law
big = build_lattice(15)
big_h = hamiltonian(big, np.zeros(len(big[0]), dtype=bool))
print("Pure A balls with hard walls; energies in eV")
print("R/nm  atoms  lowest  tent  bound  D(pi/R)^2")
ball_energy, ball_size, law_error = {}, {}, []
for ratio in (8, 12, 16):
    inside = np.flatnonzero(big[3] <= ratio)
    energy = lowest(big_h[inside][:, inside])
    tent = np.maximum(0, 1 - big[3] / ratio)
    tent_energy = tent @ (big_h @ tent) / (tent @ tent)
    bound = 16 * HOP / ratio**2 * len(inside) / np.sum(big[3] <= ratio / 2)
    law = curvature * (np.pi / (ratio * BOND_A))**2
    assert 0 < energy <= tent_energy <= bound
    law_error.append(abs(energy / law - 1))
    ball_energy[ratio], ball_size[ratio] = energy, len(inside)
    print(f"{ratio*BOND_A:.2f} {len(inside):6d} {energy:.4f} {tent_energy:.4f} "
          f"{bound:.3f} {law:.4f}")
assert law_error[-1] < 0.15 and law_error[-1] < law_error[0]
print("log10 of expected number of such balls per cm^3")
for fraction in FRACTIONS:
    logs = [np.log10(sites_cm3) + ball_size[r] * np.log10(fraction) for r in ball_size]
    print(f"c = {fraction}: " + ", ".join(f"{value:.0f}" for value in logs))

# Planting a pure ball in an A-poor alloy pulls its lowest level down
poor = random_species(n_atoms, 0.1)
before = lowest(hamiltonian(cube, poor))
planted = poor.copy()
planted[cube[3] <= 8] = False
after = lowest(hamiltonian(cube, planted))
assert 0 < after <= ball_energy[8] + 1e-6 and after < before
print(f"c = 0.1 cell: {before:.3f} eV; with pure ball of radius "
      f"{8*BOND_A:.0f} nm: {after:.3f} eV")


# Coherent-potential edge: site Green function outside the band
def site_green(w, points=200):
    u = (np.arange(points) + 0.5) * np.pi / points
    cosine, weight = np.cos(u - 0.5 * np.sin(2 * u)), 1 - np.cos(2 * u)
    cx, cy = cosine[:, None], cosine[None, :]
    a = (w / HOP)**2 - 4 - 4 * cx * cy
    b = 4 * (cx + cy)
    return w / HOP**2 * np.mean(weight[:, None] * weight / np.sqrt(a * a - b * b))


theta = 2 * np.pi * np.arange(48) / 48
phase = np.exp(1j * theta)
structure = 1 + phase[:, None, None] + phase[None, :, None] + phase[None, None, :]
w_test = -4.6 * HOP
direct = np.mean(w_test / (w_test**2 - HOP**2 * abs(structure)**2))
assert abs(site_green(w_test) / direct - 1) < 1e-6


def coherent_edge(fraction_a):
    def self_energy(g):
        root = np.sqrt((1 - g * DELTA)**2 + 4 * g * (1 - fraction_a) * DELTA)
        return 2 * (1 - fraction_a) * DELTA / (1 - g * DELTA + root)

    def minus_energy(s):
        w = -4 * HOP - s * s
        return -(w + self_energy(site_green(w)))

    best = minimize_scalar(minus_energy, bounds=(1e-3, 1.5), method="bounded",
                           options={"xatol": 1e-6})
    g = site_green(-4 * HOP - best.x**2)
    sigma = self_energy(g)
    scattering = (fraction_a * (-sigma) / (1 + sigma * g)
                  + (1 - fraction_a) * (DELTA - sigma) / (1 - (DELTA - sigma) * g))
    assert abs(scattering) < 1e-10
    return 4 * HOP - best.fun


# Random cells: lowest levels move with composition although the exact edge does not
hop_bb = HOP * (BOND_A / BOND_B)**2
hop_ab = HOP * (2 * BOND_A / (BOND_A + BOND_B))**2
print(f"Random cells of {n_atoms} atoms, mean of 3; energies in eV")
print("c  mean-energy edge  coherent edge  cell  spread")
rows, means = [], []
for fraction in FRACTIONS:
    samples = [random_species(n_atoms, fraction) for _ in range(3)]
    levels = np.array([lowest(hamiltonian(cube, sample)) for sample in samples])
    virtual, coherent = (1 - fraction) * DELTA, coherent_edge(fraction)
    assert np.all(levels > 0) and np.all(levels < virtual)
    assert abs(levels.mean() - coherent) < abs(levels.mean() - virtual)
    means.append(levels.mean())
    print(f"{fraction} {virtual:.3f} {coherent:.3f} {levels.mean():.3f} {np.ptp(levels):.3f}")
    # largest pure ball expected once per cubic centimetre, planted in sample 0
    largest = int(np.log(sites_cm3) / -np.log(fraction))
    rare = samples[0].copy()
    rare[np.argsort(cube[3], kind="stable")[:largest]] = False
    rare_level = lowest(hamiltonian(cube, rare))
    assert 0 < rare_level <= levels[0] + 1e-6
    varied = lowest(hamiltonian(cube, samples[0], HOP, hop_ab, hop_bb))
    assert varied > 0
    rows.append((fraction, largest, levels[0], rare_level, varied))
assert means[0] < means[1] < means[2]
print("First sample: plain, with 1-per-cm^3 ball, with varied hopping")
print("c  ball atoms  plain/eV  planted/eV  varied hopping/eV")
for row in rows:
    print("{} {} {:.3f} {:.3f} {:.3f}".format(*row))
print(f"varied hopping: A-B {hop_ab:.3f} eV, B-B {hop_bb:.3f} eV")


# Long random chains (two neighbours): the approach to the exact edge is visible
def chain_lowest(is_b):
    """Bisection: the shifted matrix is positive definite below the lowest level."""
    diagonal = DELTA * is_b + 2 * HOP
    off = np.full(len(is_b) - 1, -HOP)
    low, high = -1.0, DELTA + 4 * HOP
    for _ in range(40):
        middle = 0.5 * (low + high)
        if dpttrf(diagonal - middle, off)[2] == 0:
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


print("Random chains: c, sites, longest A run, lowest level/eV")
for fraction in FRACTIONS:
    chain = rng.random(300000) > fraction
    previous_level = np.inf
    for length in (300, 9000, 300000):
        part = chain[:length]
        walls = np.concatenate([[-1], np.flatnonzero(part), [length]])
        run = int(np.max(np.diff(walls)) - 1)
        level = chain_lowest(part)
        hard_wall = 2 * HOP * (1 - np.cos(np.pi / (run + 1)))
        assert 0 < level <= hard_wall + 1e-9 and level <= previous_level + 1e-9
        previous_level = level
        print(f"{fraction} {length} {run} {level:.5f}")
    if fraction == 0.5:
        pure_blocks = np.sum(~chain.reshape(-1, 5).any(axis=1))
        expected = 60000 * fraction**5
        assert abs(pure_blocks - expected) < 5 * np.sqrt(expected)
        print(f"pure 5-site blocks: {pure_blocks}, expected {expected:.0f}")

# Strong unlike-atom hopping: an ordered pattern lies below the pure-A edge
strong = 2.2
ordered = np.arange(n_atoms) >= n_atoms // 2
ordered_level = lowest(hamiltonian(cube, ordered, HOP, strong, HOP))
ordered_formula = 4 * HOP + DELTA / 2 - np.sqrt((DELTA / 2)**2 + 16 * strong**2)
assert abs(ordered_level - ordered_formula) < 1e-6 and ordered_level < 0
print(f"ordered AB edge at A-B hopping {strong} eV: {ordered_level:.3f} eV")

# Neglected: mean bond length follows composition, hopping as inverse square
for fraction in FRACTIONS:
    mean_bond = fraction * BOND_A + (1 - fraction) * BOND_B
    shift = 4 * HOP * (1 - (BOND_A / mean_bond)**2)
    print(f"edge shift if all bonds take the mean, c = {fraction}: {shift:.2f} eV")

# Neglected: s-p mixing in pure A, with rough p level and p hoppings
P_LEVEL, SP, PP_SIGMA, PP_PI = 8.0, 1.8, 2.8, -0.8


def sp_lowest(k):
    block = np.zeros((4, 4), dtype=complex)
    for unit in STEPS / np.sqrt(3):
        pair = np.zeros((4, 4))
        pair[0, 0] = -HOP
        pair[0, 1:], pair[1:, 0] = SP * unit, -SP * unit
        pair[1:, 1:] = np.outer(unit, unit) * (PP_SIGMA - PP_PI) + PP_PI * np.eye(3)
        block += np.exp(1j * BOND_A * unit @ k) * pair
    onsite = np.diag([0, P_LEVEL, P_LEVEL, P_LEVEL])
    full = np.block([[onsite, block], [block.conj().T, onsite]])
    return np.linalg.eigvalsh(full)[0] + 4 * HOP


gamma_level = sp_lowest(np.zeros(3))
assert abs(gamma_level) < 1e-10
grid = np.arange(12) * 2 * np.pi / 12 / (2 * BOND_A / np.sqrt(3))
mesh_min = min(sp_lowest(np.array([x, y, z])) for x in grid for y in grid for z in grid)
assert mesh_min > -1e-9
curvature_sp = sp_lowest(np.array([0.05, 0, 0])) / 0.05**2
assert 0 < curvature_sp < curvature
print(f"rough p level {P_LEVEL} eV above s; s-p hopping {SP} eV")
print(f"rough p-p hoppings: sigma {PP_SIGMA} eV, pi {PP_PI} eV")
print(f"s-p mixing: edge shift {abs(gamma_level):.4f} eV, D = {curvature_sp:.4f} eV nm^2")
print(f"thermal energy at 300 K = {const.k*300/const.e:.4f} eV")
print("all assertions hold")
```

Running it gives:

```
hopping 1.7 eV, site difference 2.0 eV (rough)
bond lengths A 0.25, B 0.28 nm (rough)
curvature D = 0.0708 eV nm^2, mass = 0.54 m_e
site density = 4.157e+22 cm^-3
pure-A edge = 0.0000 eV, pure-B edge = 2.0000 eV
Pure A balls with hard walls; energies in eV
R/nm  atoms  lowest  tent  bound  D(pi/R)^2
2.00   1371 0.1616 0.1677 3.489 0.1748
3.00   4655 0.0739 0.0760 1.389 0.0777
4.00  11057 0.0421 0.0432 0.857 0.0437
log10 of expected number of such balls per cm^3
c = 0.9: -40, -190, -483
c = 0.5: -390, -1379, -3306
c = 0.1: -1348, -4632, -11034
c = 0.1 cell: 1.648 eV; with pure ball of radius 2 nm: 0.142 eV
Random cells of 8000 atoms, mean of 3; energies in eV
c  mean-energy edge  coherent edge  cell  spread
0.9 0.200 0.134 0.136 0.000
0.5 1.000 0.754 0.763 0.014
0.1 1.800 1.649 1.640 0.044
First sample: plain, with 1-per-cm^3 ball, with varied hopping
c  ball atoms  plain/eV  planted/eV  varied hopping/eV
0.9 494 0.136 0.117 0.210
0.5 75 0.767 0.566 1.155
0.1 22 1.647 1.206 2.310
varied hopping: A-B 1.513 eV, B-B 1.355 eV
Random chains: c, sites, longest A run, lowest level/eV
0.9 300 24 0.02370
0.9 9000 77 0.00266
0.9 300000 85 0.00219
0.5 300 7 0.19894
0.5 9000 11 0.09485
0.5 300000 18 0.04078
pure 5-site blocks: 1837, expected 1875
0.1 300 2 0.91729
0.1 9000 6 0.25080
0.1 300000 6 0.25080
ordered AB edge at A-B hopping 2.2 eV: -1.057 eV
edge shift if all bonds take the mean, c = 0.9: 0.16 eV
edge shift if all bonds take the mean, c = 0.5: 0.75 eV
edge shift if all bonds take the mean, c = 0.1: 1.26 eV
rough p level 8.0 eV above s; s-p hopping 1.8 eV
rough p-p hoppings: sigma 2.8 eV, pi -0.8 eV
s-p mixing: edge shift 0.0000 eV, D = 0.0489 eV nm^2
thermal energy at 300 K = 0.0259 eV
all assertions hold
```
